# Areal density of valley-splitting zeros for a Gaussian dot in alloy disorder: a numerical check

```python
"""
Result under test: a dot of density n(r) = exp(-r^2/l^2)/(pi l^2), moved over
uncorrelated alloy disorder with zero-mean circular complex Gaussian coupling,
has valley-splitting zeros with mean areal density 1/(2 pi l^2).
Delta: inter-valley coupling; valley splitting E_v = 2|Delta|;
sigma^2 = <|Delta - Delta0|^2>; Delta0: deterministic part of Delta;
xi: lateral (Gaussian) correlation length of the local inter-valley coupling;
phi: vertical envelope; k0: valley wavenumber.
Zeros are counted as phase windings around the cells of a periodic grid.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft2, ifft2
from scipy.linalg import eigh_tridiagonal

rng = np.random.default_rng(20)
GRID = 1024
coord = np.fft.fftfreq(GRID) * GRID
X, Y = coord[:, None], coord[None, :]


def count_zeros(field):
    phase = np.angle(field)

    def wrap(d):
        return d - 2 * np.pi * np.round(d / (2 * np.pi))

    dx = wrap(np.roll(phase, -1, 0) - phase)
    dy = wrap(np.roll(phase, -1, 1) - phase)
    winding = dx + np.roll(dy, -1, 0) - np.roll(dx, -1, 1) - dy
    return int(np.sum(np.abs(winding) > np.pi))


def gaussian(lx, ly):
    return np.exp(-X**2 / lx**2 - Y**2 / ly**2)


def complex_noise():
    re = rng.standard_normal((GRID, GRID))
    im = rng.standard_normal((GRID, GRID))
    return (re + 1j * im) / np.sqrt(2)


# --- covariance of the moved dot, by quadrature, lengths in units of l ---
u = np.linspace(-8, 8, 641)
du = u[1] - u[0]
ux, uy = u[:, None], u[None, :]


def overlap(sx, sy):
    first = np.exp(-ux**2 - uy**2) / np.pi
    second = np.exp(-(ux - sx)**2 - (uy - sy)**2) / np.pi
    return np.sum(first * second) * du**2


for sx, sy in [(0, 0), (1.3, 0.7), (0.4, -2.0)]:
    formula = np.exp(-(sx**2 + sy**2) / 2) / (2 * np.pi)
    assert abs(overlap(sx, sy) - formula) < 1e-10
step = 0.01
curvature = (2 * overlap(0, 0) - overlap(step, 0) - overlap(-step, 0))
curvature /= step**2 * overlap(0, 0)
assert abs(curvature - 1) < 1e-3   # finite-difference error is of order step^2

# --- mean absolute Jacobian for unit-variance gradient components ---
g = rng.standard_normal((4, 2_000_000))
mean_abs_jacobian = np.mean(np.abs(g[0] * g[3] - g[1] * g[2]))
assert abs(mean_abs_jacobian - 1) < 5e-3   # sampling error is about 7e-4

# --- simulated fields: main law, offset, non-circular mixing, area fraction ---
L_GRID = 8.0
kernel = gaussian(L_GRID, L_GRID)
kernel /= np.sqrt(np.sum(kernel**2))
kernel_hat = fft2(kernel)
RUNS = 6
offset = 0.7
plain = shifted = mixed = 0
below = 0.0
for _ in range(RUNS):
    f = ifft2(fft2(complex_noise()) * kernel_hat)
    plain += count_zeros(f)
    shifted += count_zeros(f + offset)
    mixed += count_zeros(f.real + 1j * (0.5 * f.real + 0.5 * f.imag))
    below += np.mean(2 * np.abs(f) < 1.0) / RUNS
area = RUNS * GRID**2
scaled_density = plain / area * L_GRID**2
theory_density = 1 / (2 * np.pi)
offset_ratio = shifted / plain
mixed_ratio = mixed / plain
# sampling error near one percent, plus close pairs missed within one grid cell
assert abs(scaled_density / theory_density - 1) < 0.04
assert abs(offset_ratio / np.exp(-offset**2) - 1) < 0.06
assert abs(mixed_ratio - 1) < 0.03
assert abs(below / (1 - np.exp(-0.25)) - 1) < 0.05

# --- elliptical dot and correlated disorder ---
ellipse_hat = fft2(gaussian(6.0, 12.0))
XI_GRID = 6.0
cluster_hat = fft2(gaussian(XI_GRID, XI_GRID))   # correlation exp(-r^2/(2 xi^2))
ellipse_count = cluster_count = 0
for _ in range(3):
    noise_hat = fft2(complex_noise())
    ellipse_count += count_zeros(ifft2(noise_hat * ellipse_hat))
    cluster_count += count_zeros(ifft2(noise_hat * kernel_hat * cluster_hat))
ellipse_ratio = ellipse_count / (3 * GRID**2) * 2 * np.pi * 6 * 12
cluster_ratio = (cluster_count / (3 * GRID**2) * 2 * np.pi
                 * (L_GRID**2 + XI_GRID**2))
assert abs(ellipse_ratio - 1) < 0.07
assert abs(cluster_ratio - 1) < 0.08

# --- worked example: Si/SiGe dot, lengths in nm and energies in eV below ---
hbar, q, m0 = const.hbar, const.e, const.m_e
orbital = 2e-3
m_lateral, m_vertical = 0.19, 0.92
lattice = 0.543
k0 = 0.85 * 2 * np.pi / lattice
ge_shift = 0.5
x_well, x_barrier = 0.05, 0.35
well_width, tau = 10.0, 0.25
field = 5e-3                        # V/nm
l_dot = hbar / np.sqrt(m_lateral * m0 * orbital * q) * 1e9
density = 1 / (2 * np.pi * l_dot**2)

dz = lattice / 4
z = np.arange(-8, 18, dz)
inside = 1 / (1 + np.exp(-z / tau)) / (1 + np.exp((z - well_width) / tau))
x_layer = x_barrier - (x_barrier - x_well) * inside
hop = hbar**2 / (2 * m_vertical * m0 * (dz * 1e-9)**2) / q
levels, vectors = eigh_tridiagonal(
    2 * hop + ge_shift * x_layer + field * z, -hop * np.ones(len(z) - 1),
    select="i", select_range=(0, 1))
phi2 = vectors[:, 0]**2 / dz
site_volume = lattice**3 / 8
valley_phase = np.exp(-2j * k0 * z)
delta0 = ge_shift * np.sum(x_layer * phi2 * valley_phase) * dz
weight = x_layer * (1 - x_layer) * phi2**2
sigma = ge_shift * np.sqrt(site_volume * np.sum(weight) * dz * density)
noncircular = abs(np.sum(weight * valley_phase**2)) / np.sum(weight)
effective_sites = 1 / (site_volume * np.sum(phi2**2) * dz * density)

# --- individual Ge atoms, layer by layer, columns taken in register ---
site = lattice / np.sqrt(2)
dot_hat = fft2(gaussian(l_dot / site, l_dot / site) / (np.pi * l_dot**2))
ATOM_RUNS = 5
atom_count, atom_variance = 0, 0.0
kept = np.flatnonzero(phi2 > 1e-4 * phi2.max())
for _ in range(ATOM_RUNS):
    re = np.zeros((GRID, GRID), dtype=np.float32)
    im = np.zeros((GRID, GRID), dtype=np.float32)
    for j in kept:
        occupied = rng.random((GRID, GRID), dtype=np.float32) < x_layer[j]
        amp = ge_shift * site_volume * phi2[j] * valley_phase[j]
        re += occupied * np.float32(amp.real)
        im += occupied * np.float32(amp.imag)
    coupling = ifft2(fft2(re.astype(float) + 1j * im) * dot_hat)
    atom_count += count_zeros(coupling)
    atom_variance += np.mean(np.abs(coupling - delta0)**2) / ATOM_RUNS
atom_area = ATOM_RUNS * (GRID * site)**2
atom_density = atom_count / atom_area
suppression = np.exp(-abs(delta0)**2 / sigma**2)
# about 600 zeros are counted: sampling error near 4 percent
assert abs(atom_density / (density * suppression) - 1) < 0.16
assert abs(atom_variance / sigma**2 - 1) < 0.14

# --- mixing with the first excited orbital shell, lowest-order formula ---
# this mixing displaces the dot, which moves zeros but keeps their number;
# the change in count comes from cutting the expansion off at first order
mixing = sigma / orbital
shell_hats = [fft2(kernel * np.sqrt(2) * c / L_GRID) for c in (X, Y)]
# a shell matrix element has half the variance of the ground-state one
assert abs(np.sum((kernel * np.sqrt(2) * X / L_GRID)**2) - 0.5) < 1e-6
rigid = deformed = 0
for _ in range(3):
    inter_hat = fft2(complex_noise())
    intra_hat = fft2(rng.standard_normal((GRID, GRID)))
    f = ifft2(inter_hat * kernel_hat)
    rigid += count_zeros(f)
    for shell in shell_hats:
        f = f - 2 * mixing * ifft2(intra_hat * shell).real * ifft2(
            inter_hat * shell)
    deformed += count_zeros(f)
mixing_change = deformed / rigid - 1

# --- derived numbers of the example ---
path_nm, reach_nm = 10_000.0, 5.0
near_path = 2 * reach_nm * path_nm * density
b_field = 0.5
zeeman = 2 * const.physical_constants["Bohr magneton in eV/T"][0] * b_field
fraction = 1 - np.exp(-zeeman**2 / (4 * sigma**2))
temperature = 1.0
thermal = 2 * np.exp(-orbital * q / (const.k * temperature))
barrier = ge_shift * x_barrier - levels[0]
wkb = (4 / 3 * np.sqrt(2 * m_vertical * m0 * barrier * q) / hbar * 1e-9
       * barrier / field)
cluster_nm = 1.0
cluster_factor = 1 / (1 + cluster_nm**2 / l_dot**2)

print(f"covariance curvature times l^2, quadrature: {curvature:.4f}")
print(f"mean |J| / s^2, sampled: {mean_abs_jacobian:.4f}")
print(f"zeros counted in simulated fields: {plain}")
print(f"density times l^2, simulated: {scaled_density:.4f}")
print(f"density times l^2, 1/(2 pi): {theory_density:.4f}")
print(f"offset |Delta0|/sigma in test: {offset:.1f}")
print(f"density ratio with offset, simulated: {offset_ratio:.3f}")
print(f"density ratio with offset, formula: {np.exp(-offset**2):.3f}")
print(f"density ratio after non-circular mixing: {mixed_ratio:.4f}")
print(f"area fraction E_v < sigma, simulated: {below:.4f}")
print(f"area fraction E_v < sigma, formula: {1 - np.exp(-0.25):.4f}")
print(f"elliptical dot, simulated/formula: {ellipse_ratio:.3f}")
print(f"correlated disorder, simulated/formula: {cluster_ratio:.3f}")
print(f"orbital energy: {orbital * 1e3:.1f} meV")
print(f"lateral mass: {m_lateral:.2f} m_e; vertical: {m_vertical:.2f} m_e")
print(f"lattice constant: {lattice:.3f} nm; k0: {k0:.3f} 1/nm")
print(f"band shift per unit Ge fraction: {ge_shift:.2f} eV")
print(f"Ge fraction, well: {x_well:.2f}; barrier: {x_barrier:.2f}")
print(f"well width: {well_width:.1f} nm; interface tau: {tau:.2f} nm")
print(f"vertical field: {field * 10:.3f} MV/cm")
print(f"dot length l: {l_dot:.2f} nm")
print(f"zero density: {density:.3e} 1/nm^2 = {density * 1e6:.0f} 1/um^2")
print(f"length density^(-1/2): {density**-0.5:.1f} nm")
print(f"sigma, formula: {sigma * 1e6:.1f} ueV")
print(f"sigma, individual atoms: {np.sqrt(atom_variance) * 1e6:.1f} ueV")
print(f"mean valley splitting: {np.sqrt(np.pi) * sigma * 1e6:.1f} ueV")
print(f"zeros counted with individual atoms: {atom_count}")
print(f"zero density, individual atoms: {atom_density * 1e6:.0f} 1/um^2")
print(f"effective number of lattice sites in dot: {effective_sites:.2e}")
print(f"path length: {path_nm / 1000:.0f} um; reach: {reach_nm:.0f} nm")
print(f"expected zeros within reach of path: {near_path:.1f}")
print(f"magnetic field: {b_field:.1f} T; Zeeman: {zeeman * 1e6:.1f} ueV")
print(f"area fraction with E_v below Zeeman energy: {fraction * 100:.2f} %")
print(f"deterministic |Delta0|: {abs(delta0) * 1e6:.2e} ueV")
print(f"density loss from Delta0: {-np.expm1(-abs(delta0 / sigma)**2):.1e}")
print(f"density factor if |Delta0| = 2 sigma: {np.exp(-4.0):.4f}")
print(f"non-circularity |<d^2>|/<|d|^2>: {noncircular:.1e}")
print(f"density factor for xi = {cluster_nm:.0f} nm: {cluster_factor:.4f}")
print(f"density factor if one orbital energy is x1.5: {np.sqrt(1.5):.3f}")
print(f"excited orbital population at {temperature:.0f} K: {thermal:.1e}")
print(f"barrier above level: {barrier * 1e3:.1f} meV")
print(f"tunnelling exponent out of well (WKB): {wkb:.1f}")
print(f"first vertical excitation: {(levels[1] - levels[0]) * 1e3:.1f} meV")
print(f"disorder/orbital energy ratio: {mixing:.4f}")
print(f"zero-count error from truncated first-shell formula: {mixing_change * 100:.2f} %")
print("all assertions hold")
```

Running it gives:

```
covariance curvature times l^2, quadrature: 1.0000
mean |J| / s^2, sampled: 1.0005
zeros counted in simulated fields: 15614
density times l^2, simulated: 0.1588
density times l^2, 1/(2 pi): 0.1592
offset |Delta0|/sigma in test: 0.7
density ratio with offset, simulated: 0.591
density ratio with offset, formula: 0.613
density ratio after non-circular mixing: 1.0000
area fraction E_v < sigma, simulated: 0.2222
area fraction E_v < sigma, formula: 0.2212
elliptical dot, simulated/formula: 0.971
correlated disorder, simulated/formula: 0.986
orbital energy: 2.0 meV
lateral mass: 0.19 m_e; vertical: 0.92 m_e
lattice constant: 0.543 nm; k0: 9.836 1/nm
band shift per unit Ge fraction: 0.50 eV
Ge fraction, well: 0.05; barrier: 0.35
well width: 10.0 nm; interface tau: 0.25 nm
vertical field: 0.050 MV/cm
dot length l: 14.16 nm
zero density: 7.937e-04 1/nm^2 = 794 1/um^2
length density^(-1/2): 35.5 nm
sigma, formula: 197.3 ueV
sigma, individual atoms: 202.2 ueV
mean valley splitting: 349.7 ueV
zeros counted with individual atoms: 588
zero density, individual atoms: 761 1/um^2
effective number of lattice sites in dot: 3.11e+05
path length: 10 um; reach: 5 nm
expected zeros within reach of path: 79.4
magnetic field: 0.5 T; Zeeman: 57.9 ueV
area fraction with E_v below Zeeman energy: 2.13 %
deterministic |Delta0|: 1.85e-03 ueV
density loss from Delta0: 8.8e-11
density factor if |Delta0| = 2 sigma: 0.0183
non-circularity |<d^2>|/<|d|^2>: 4.1e-04
density factor for xi = 1 nm: 0.9950
density factor if one orbital energy is x1.5: 1.225
excited orbital population at 1 K: 1.7e-10
barrier above level: 127.8 meV
tunnelling exponent out of well (WKB): 59.8
first vertical excitation: 17.9 meV
disorder/orbital energy ratio: 0.0987
zero-count error from truncated first-shell formula: 2.44 %
all assertions hold
```
